# Two-Band Tunnelling in a Uniform Field: Landau-Zener and Kane Exponents, part 1

(Sections cited here and not found follow in the second part.)

## 1. The field problem as a Landau-Zener crossing

### Result and conventions

An electron in a direct-gap semiconductor, described by two bands and driven by a constant force $F>0$, passes from the valence to the conduction band with probability

$$T=e^{-S},\qquad S=\frac{\pi\Delta^2}{PF}=\frac{\pi E_g^2}{4PF}=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2F}. \tag{1}$$

Here $E_g=2\Delta$ is the gap, $P$ is the interband velocity and $m_r$ is the reduced mass of the electron and the hole. In a III-V crystal the hole meant is the light hole, which couples to the conduction band along the field. In a Kane model with conduction, light-hole and split-off bands and typical parameters for InAs, InGaAs and GaSb, the imaginary-band exponent lies 1 to 3 per cent below (1) evaluated with the light-hole mass, while the heavy-hole mass would make (1) larger by 25 to 30 per cent. Hartree atomic units are used, so $\hbar$, the electron mass and the elementary charge are 1, and force and electric field have the same numerical value. In SI units the last form becomes $S=\pi\sqrt{m_r}\,E_g^{3/2}/(2\hbar F)$, with $F$ the elementary charge times the field.

The probability refers to one passage through the gap. The model has a uniform field throughout the tunnelling region, no phonons or other scattering, and no further bands. Within it, $T$ follows from the Landau-Zener problem, which is solved below. The integral of Kane's imaginary wave number across the gap, treated in the second half, gives the same $S$.

### The two bands and their masses

Let the first component of the envelope function belong to the conduction-band edge and the second to the valence-band edge. With energy measured from midgap, the Hamiltonian at wave number $k$ along the field is

$$H(k)=ck^2+Pk\,\sigma_x+\Delta\,\sigma_z,\qquad P>0,\ \Delta>0. \tag{2}$$

The real constant $c$ makes the two masses unequal. The matrices $\sigma_x$ and $\sigma_z$ anticommute and square to one, so $(Pk\sigma_x+\Delta\sigma_z)^2=P^2k^2+\Delta^2$. The energies are therefore

$$E_\pm(k)=ck^2\pm\sqrt{\Delta^2+P^2k^2}. \tag{3}$$

For small $k$ the root is $\Delta+P^2k^2/(2\Delta)$, up to terms in $k^4$. Both masses are defined as positive numbers through $E_+\simeq\Delta+k^2/(2m_c)$ and $E_-\simeq-\Delta-k^2/(2m_v)$. Comparing coefficients gives

$$\frac1{m_c}=\frac{P^2}{\Delta}+2c,\qquad \frac1{m_v}=\frac{P^2}{\Delta}-2c. \tag{4}$$

Both are positive if $2|c|\Delta<P^2$, which is assumed from here on. In the sum, $c$ drops out:

$$\frac1{m_r}=\frac1{m_c}+\frac1{m_v}=\frac{2P^2}{\Delta},\qquad\text{so}\qquad P=\sqrt{\frac{\Delta}{2m_r}}=\sqrt{\frac{E_g}{4m_r}}. \tag{5}$$

Inserting $1/P=2\sqrt{m_r}/\sqrt{E_g}$ into $\pi E_g^2/(4PF)$ produces the last form in (1). If the two edges have equal masses $m$, then $m_r=m/2$. Using $m$ in place of $m_r$ would make $S$ too large by a factor $\sqrt2$.

### From a uniform field to a linear sweep

A force $F$ in the positive $x$ direction corresponds to the potential energy $-Fx$. The envelope function obeys

$$i\,\partial_t\psi(x,t)=\left[H(-i\partial_x)-Fx\right]\psi(x,t).$$

Take the Fourier transform $\tilde\psi(k,t)=\int e^{-ikx}\psi(x,t)\,dx$. Since $i\partial_k e^{-ikx}=x\,e^{-ikx}$, multiplication by $x$ becomes $i\partial_k$. Hence

$$i\,\partial_t\tilde\psi=H(k)\tilde\psi-iF\,\partial_k\tilde\psi
\quad\Longrightarrow\quad
i\left(\partial_t+F\partial_k\right)\tilde\psi=H(k)\tilde\psi .$$

The operator on the left is the time derivative along a line $k=k_0+Ft$. Define $\phi(t)=\tilde\psi(k_0+Ft,t)$. Then

$$i\,\frac{d\phi}{dt}=H(k_0+Ft)\,\phi. \tag{6}$$

Each $k_0$ evolves independently of the others. A shift of the time origin removes $k_0$, because the $k$ line is unbounded and the sweep runs from $-\infty$ to $\infty$. All components of a wave packet thus have the same transition probability, which is then also that of the packet.

The term $ck^2$ multiplies the unit matrix. The substitution $\phi=e^{-icF^2t^3/3}\chi$ removes it, since the derivative of the phase supplies exactly $cF^2t^2\chi$. A common phase does not alter probabilities. What remains is

$$i\dot\chi=\left(PFt\,\sigma_x+\Delta\,\sigma_z\right)\chi. \tag{7}$$

To exchange the two matrices, use $R=(\sigma_x+\sigma_z)/\sqrt2$. It is Hermitian, and $R^2=1$ because the cross terms cancel. Furthermore

$$R\sigma_xR=\tfrac12(\sigma_x+\sigma_z)\sigma_x(\sigma_x+\sigma_z)
=\tfrac12(1+\sigma_z\sigma_x)(\sigma_x+\sigma_z)
=\tfrac12(\sigma_x+\sigma_z+\sigma_z-\sigma_x)=\sigma_z .$$

Multiplying by $R$ on both sides gives $R\sigma_zR=\sigma_x$. The amplitudes $(a,b)^T=R\chi$ therefore obey the Landau-Zener equation

$$i\frac{d}{dt}\begin{pmatrix}a\\b\end{pmatrix}
=\begin{pmatrix}\alpha t/2&V\\V&-\alpha t/2\end{pmatrix}
\begin{pmatrix}a\\b\end{pmatrix},\qquad \alpha=2PF,\quad V=\Delta. \tag{8}$$

The rate $\alpha$ is the rate at which the difference of the diagonal energies changes, and $V$ is half the smallest separation of the eigenvalues. These two definitions fix the factors of two in the mapping.

The states with amplitudes $a$ and $b$ are the diabatic states, eigenstates of $\sigma_x$ with eigenvalues $+1$ and $-1$. For large $|t|$ the energy eigenstates differ from them by a mixing angle of about $V/(\alpha|t|)$, which vanishes. State $a$ has energy $\alpha t/2$. It is the valence state at $t\to-\infty$ and the conduction state at $t\to+\infty$. Interband tunnelling is therefore survival in a diabatic state. An electron that leaves $a$ for $b$ has stayed in the valence band.

### Solution of the crossing problem

The two lines of (8) are

$$i\dot a=\frac{\alpha t}{2}a+Vb,\qquad i\dot b=Va-\frac{\alpha t}{2}b .$$

Differentiating the first gives $i\ddot a=\frac{\alpha}{2}a+\frac{\alpha t}{2}\dot a+V\dot b$. The second line, with $Vb=i\dot a-\frac{\alpha t}{2}a$ inserted, yields

$$V\dot b=-iV^2a+\frac{i\alpha t}{2}\left(i\dot a-\frac{\alpha t}{2}a\right)
=-iV^2a-\frac{\alpha t}{2}\dot a-\frac{i\alpha^2t^2}{4}a .$$

The terms in $\dot a$ cancel. After multiplication by $-i$,

$$\ddot a+\left(V^2+\frac{i\alpha}{2}+\frac{\alpha^2t^2}{4}\right)a=0 .$$

Now remove the diagonal phase by $a=A\,e^{-i\alpha t^2/4}$. The second derivative is

$$\ddot a=\left(\ddot A-i\alpha t\dot A-\frac{i\alpha}{2}A-\frac{\alpha^2t^2}{4}A\right)e^{-i\alpha t^2/4},$$

so that

$$\ddot A-i\alpha t\dot A+V^2A=0,\qquad Vb=i\dot A\,e^{-i\alpha t^2/4}. \tag{9}$$

The second relation follows from $i\dot a=(i\dot A+\frac{\alpha t}{2}A)e^{-i\alpha t^2/4}$.

The explicit time enters (9) linearly, so a Fourier-type integral $A=\int_C g(s)e^{ist}ds$ reduces it to a first-order equation. In the term with $t$, write $it\,e^{ist}=\partial_se^{ist}$ and integrate by parts, on a contour whose ends contribute nothing:

$$t\dot A=\int_C sg\,\partial_s e^{ist}\,ds=-\int_C (sg)'e^{ist}\,ds .$$

Equation (9) holds if $-s^2g+i\alpha(sg)'+V^2g=0$. With $h=sg$ and $\gamma=V^2/\alpha$, this is

$$\frac{h'}{h}=\frac{s^2-V^2}{i\alpha s}=-\frac{is}{\alpha}+\frac{i\gamma}{s},
\qquad h=s^{i\gamma}e^{-is^2/(2\alpha)} .$$

A solution is therefore

$$A(t)=\int_C s^{i\gamma-1}e^{-is^2/(2\alpha)+ist}\,ds,\qquad
b(t)=-\frac{e^{-i\alpha t^2/4}}{V}\int_C s^{i\gamma}e^{-is^2/(2\alpha)+ist}\,ds. \tag{10}$$

The contour runs from left to right and passes below $s=0$. Its ends lie along $s=re^{-i\pi/4}$ with $r\to\pm\infty$, where $-is^2=-r^2$ and the integrand vanishes. The branch cut goes up the positive imaginary axis. Thus $\arg s=0$ on the positive real axis and $\arg s=-\pi$ on the negative one.

Completing the square in the exponent gives

$$-\frac{is^2}{2\alpha}+ist=-\frac{i(s-\alpha t)^2}{2\alpha}+\frac{i\alpha t^2}{2}. \tag{11}$$

On the straight line $s=\alpha t+re^{-i\pi/4}$ the integrand contains the Gaussian $e^{-r^2/(2\alpha)}$, centred at $s=\alpha t$.

For $t\to-\infty$ this line crosses the imaginary axis at $-i\alpha|t|$, below the origin. The contour can be moved onto it without meeting the cut. The Gaussian has a fixed width while its centre recedes, so $s^{i\gamma}$ can be taken at the centre, where its phase angle is $-\pi$:

$$\left|s^{i\gamma}\right|=e^{-\gamma\arg s}=e^{\pi\gamma},\qquad
|b(-\infty)|=\frac{\sqrt{2\pi\alpha}}{V}\,e^{\pi\gamma}.$$

The integral for $A$ has an additional factor $1/s$, of size $1/(\alpha|t|)$, and vanishes. This solution starts in state $b$.

For $t\to+\infty$ the line crosses the imaginary axis at $+i\alpha t$, on the cut. The contour must follow the cut down, round the origin and back up. On this detour $s=iy$, and the integrand for $b$ is bounded by a constant times $e^{-yt}$. Its contribution is at most of order $1/t$ and vanishes. The Gaussian is now centred at $\arg s=0$, where $|s^{i\gamma}|=1$. Thus

$$|b(+\infty)|=\frac{\sqrt{2\pi\alpha}}{V},\qquad
\left|\frac{b(+\infty)}{b(-\infty)}\right|^2=e^{-2\pi\gamma}. \tag{12}$$

This is the survival probability of $b$. That of $a$ is equal to it. In a unitary $2\times2$ matrix $U$, the first column gives $|U_{aa}|^2+|U_{ba}|^2=1$ and the second row gives $|U_{ba}|^2+|U_{bb}|^2=1$, hence $|U_{aa}|=|U_{bb}|$.

With $V=\Delta$ and $\alpha=2PF$ from (8),

$$T=\exp\left(-\frac{2\pi V^2}{\alpha}\right)
=\exp\left(-\frac{2\pi\Delta^2}{2PF}\right)
=\exp\left(-\frac{\pi\Delta^2}{PF}\right), \tag{13}$$

which is (1). The prefactor is 1 at any field strength in this model. In a weak field the electron follows the valence band, and transfer is exponentially rare. In a strong field, or for a vanishing gap, the state has no time to turn and $T$ tends to 1. In a real crystal further bands can matter in that strong-field limit, and (13) then loses its basis.

### Transverse momentum

Let the electron also have a conserved wave number $k_y$ perpendicular to the field, with the isotropic coupling $Pk_y\sigma_y$ and $c=0$. The part of the Hamiltonian that does not change in time is $\Delta\sigma_z+Pk_y\sigma_y$. A fixed spin rotation about the $x$ axis leaves $\sigma_x$ unchanged and turns this part into $\sqrt{\Delta^2+P^2k_y^2}\,\sigma_z$. The solution above applies with $\Delta^2$ replaced by $\Delta^2+P^2k_y^2$:

$$T(k_y)=\exp\left(-\frac{\pi\Delta^2}{PF}\right)\exp\left(-\frac{\pi Pk_y^2}{F}\right). \tag{14}$$

Transverse motion widens the gap that the electron has to cross. The probability falls by a factor $e$ at $k_y=\sqrt{F/(\pi P)}$, so a stronger field admits a wider range of transverse momenta. A different transverse coupling requires its own constant part of $H$, and (14) should not be carried over to it unchanged.

## 2. The imaginary band, the prefactor and numerical use

### Quantities carried over

The gap is $E_g=2\Delta$, the interband velocity is $P=\sqrt{E_g/(4m_r)}$, and the potential energy is $-Fx$. The bands are $E_\pm(k)=ck^2\pm\sqrt{\Delta^2+P^2k^2}$ with $2|c|\Delta<P^2$, where $c$ sets the difference of the masses. The time-dependent problem is a Landau-Zener crossing with sweep rate $\alpha=2PF$ and coupling $V=\Delta$. Its parameter is $\gamma=V^2/\alpha$, and the interband probability is $T=e^{-S}$ with $S=2\pi\gamma=\pi\Delta^2/(PF)$.

### Kane's exponent

Consider a state of fixed total energy. Choose the origin of $x$ so that the energy measured from the local midgap is $E=Fx$. For $c=0$ the electron is in the valence band for all $E<-\Delta$ and in the conduction band for all $E>\Delta$; for $c\ne0$ this holds near the band edges. Between these values the wave number that connects the two band edges is imaginary, $k=i\kappa$. For $c=0$, (3) gives $E^2=\Delta^2-P^2\kappa^2$, or

$$\kappa(E)=\frac{\sqrt{\Delta^2-E^2}}{P}. \tag{15}$$

In the semiclassical approximation the amplitude decays as $\exp(-\int\kappa\,dx)$ and the probability as its square. With $dx=dE/F$ and $E=\Delta\sin\vartheta$,

$$S=\frac2F\int_{-\Delta}^{\Delta}\kappa\,dE
=\frac{2\Delta^2}{PF}\int_{-\pi/2}^{\pi/2}\cos^2\vartheta\,d\vartheta
=\frac{2\Delta^2}{PF}\cdot\frac{\pi}{2}=\frac{\pi\Delta^2}{PF}. \tag{16}$$

This is the Landau-Zener exponent. The barrier has length $L=E_g/F$ and largest decay constant $\kappa_{\max}=\Delta/P$, reached at midgap, so (16) can also be written $S=\frac{\pi}{2}\kappa_{\max}L$.

The Landau-Zener solution gives $T=e^{-S}$ with prefactor 1, and for $c=0$ the integral of Kane's imaginary wave number gives the same exponent. It remains to show why the two agree, also for unequal masses, to examine the prefactor in static scattering and in first-order theory, and to work through a numerical example.
